# Appendix: Steady inversion in two-, three- and four-level schemes

## 1. Conventions and premises

Let $N_i$ be the number density in level $i$, $g_i$ its degeneracy and $N$ the constant total density. The laser transition runs from level 2 down to level 1. With the Einstein relation $g_1B_{12}=g_2B_{21}$, stimulated emission minus absorption is proportional to

$$B_{21}N_2-B_{12}N_1=B_{21}\,(N_2-gN_1),\qquad g\equiv\frac{g_2}{g_1}.$$

The sign of the net gain is therefore the sign of

$$\Delta N\equiv N_2-gN_1 ,$$

and inversion means $\Delta N>0$. The premises are:

1. The populations are steady: every $\mathrm dN_i/\mathrm dt$ is zero.
2. No laser field acts on the transition 2–1. In the two-level scheme the pump light itself acts there.
3. The pump lifts particles out of the lowest level at the rate $W>0$ per particle in that level. Where the pump is light, it also drives the reverse transition, at a rate fixed by the Einstein relation.
4. All lifetimes are positive and independent of $W$ and of the populations. The total lifetime of level 2 is $\tau$.
5. Thermal excitation is left out, except for the refilling of the lower laser level in Section 4.

## 2. Two levels

Light pumps level 1 to level 2 at the rate $W$ per particle and drives the return at the rate $W/g$ per particle. The steady balance of level 2 is

$$WN_1=\left(\frac{W}{g}+\frac1\tau\right)N_2 .$$

Division by $W$ gives $N_1=N_2\left(1/g+1/(W\tau)\right)$. Inserting this into $N_1+N_2=N$ yields

$$N_2=\frac{N\,W\tau}{1+W\tau(1+1/g)} .$$

The same relation between $N_1$ and $N_2$ gives $\Delta N=N_2-gN_1=-gN_2/(W\tau)$, so that

$$\boxed{\Delta N=-\frac{gN}{1+W\tau(1+1/g)}<0.}$$

The two-level system does not invert at any finite $W$. As $W\to\infty$, $\Delta N$ tends to zero from below. For $g=1$ the result is $\Delta N=-N/(1+2W\tau)$.

## 3. Three levels

Level 1 is now both the ground level and the lower laser level. Light pumps it to level 3 at the rate $W$ and drives the return at the rate $W'=(g_1/g_3)W$. Level 3 decays to level 2 alone, with lifetime $\tau_{32}$, and level 2 decays to level 1 with lifetime $\tau$. The balances of levels 3 and 2 are

$$WN_1=\left(W'+\frac1{\tau_{32}}\right)N_3,\qquad \frac{N_3}{\tau_{32}}=\frac{N_2}{\tau}.$$

The first gives $N_3=W\tau_{32}N_1/(1+W'\tau_{32})$. Insertion into the second gives

$$\frac{N_2}{N_1}=\frac{W\tau}{1+W'\tau_{32}} .$$

Let level 3 empty fast, $\tau_{32}\to0$ at fixed $W$. Then $N_3/N_1\to0$ and $N_2=W\tau N_1$. With $N_1+N_2=N$,

$$N_1=\frac{N}{1+W\tau},\qquad N_2=\frac{N\,W\tau}{1+W\tau},$$

and hence

$$\boxed{\Delta N=N\,\frac{W\tau-g}{W\tau+1}.}$$

For $g=1$ this is $\Delta N=N(W\tau-1)/(W\tau+1)$. Inversion requires $W\tau>g$: with equal degeneracies, more than half of the particles must be raised to level 2.

## 4. Four levels

The ground level 0 now lies below the lower laser level 1. The pump fills level 3 from level 0, and level 3 decays to level 2 alone. Level 2 decays to levels 1 and 0 with partial lifetimes $\tau_{21}$ and $\tau_{20}$:

$$\frac1\tau=\frac1{\tau_{21}}+\frac1{\tau_{20}} .$$

The elimination of level 3 in Section 3 carries over with level 0 in the place of level 1. In the limit $\tau_{32}\to0$,

$$N_2=W\tau N_0 .$$

Level 1 is emptied into level 0 by collisions with a heat bath at temperature $T$, at the rate $1/\tau_1$ per particle. The same collisions lift particles from level 0 to level 1, at a rate written as $b/\tau_1$. In thermal equilibrium detailed balance requires $bN_0/\tau_1=N_1/\tau_1$, while the Boltzmann distribution fixes $N_1/N_0$. Therefore

$$b=\frac{g_1}{g_0}\,e^{-E_1/k_BT},$$

where $E_1$ is the energy of level 1 above level 0. Under pumping, the balance of level 1 is

$$\frac{N_2}{\tau_{21}}+\frac{bN_0}{\tau_1}=\frac{N_1}{\tau_1}.$$

Multiplication by $\tau_1$ gives, with $r\equiv\tau_1/\tau_{21}$,

$$N_1=rN_2+bN_0=(rW\tau+b)N_0 .$$

The sum $N_0+N_1+N_2=N$ fixes the ground population:

$$N_0=\frac{N}{1+b+W\tau(1+r)} .$$

Subtracting $gN_1$ from $N_2$ now gives

$$\boxed{\Delta N=N\,\frac{W\tau(1-gr)-gb}{1+b+W\tau(1+r)}.}$$

**Ideal scheme.** If level 1 empties fast and is not refilled thermally, $r\to0$ and $b\to0$, and

$$\Delta N=N\,\frac{W\tau}{1+W\tau},$$

which is positive for every $W>0$.

**Condition on the lower lifetime.** The denominator of the general result is positive, so inversion requires

$$W\tau(1-gr)>gb .$$

Since $b\ge0$, this demands $gr<1$, or

$$\boxed{\tau_1<\frac{g_1}{g_2}\,\tau_{21}.}$$

The relevant upper lifetime is the partial lifetime $\tau_{21}$ for decay into level 1, because only that decay feeds level 1 from level 2. If the condition is violated, no pump rate gives steady inversion. If it is met and $b=0$, every $W>0$ gives inversion. If it is met and $b>0$, the pump must exceed the threshold

$$W_{\mathrm{th}}=\frac{gb}{\tau(1-gr)} .$$

## 5. Illustration: CO₂, 001 to 100

The labels count the quanta in the symmetric stretch, the bend and the antisymmetric stretch, in this order. Level 0 is 000, level 1 is 100 and level 2 is 001. The model places all CO₂ molecules in these three vibrational levels. Each population is summed over rotation, and the rotational partition function is taken to be the same in all three, so that it cancels from $b$. The quantity $\Delta N$ is thus the inversion of the vibrational populations.

The pump is taken to lift molecules directly from 000 to 001. The balance of level 2 is then $WN_0=N_2/\tau$, which gives $N_2=W\tau N_0$ without a level 3. Any return to 000 is contained in $1/\tau_{20}$.

The level 100 is taken to be emptied by collisions with an added partner gas M alone, with rate constant $k_1$. For an ideal gas of partial pressure $p_M$,

$$\frac1{\tau_1}=k_1\,\frac{p_M}{k_BT} .$$

The lifetimes $\tau$ and $\tau_{21}$ are taken to be independent of $p_M$. The inputs are:

| Quantity | Value | Status |
|---|---|---|
| gas temperature $T$ | 400 K | given |
| partial pressure of CO₂ | 200 Pa | given |
| partial pressure $p_M$ | 1000 Pa | given |
| degeneracies $g_0,\ g_1,\ g_2$ | 1, 1, 1 | assumed |
| energy $E_1$ | 0.17 eV | assumed |
| rate constant $k_1$ | 10⁻¹² cm³/s | assumed |
| total lifetime $\tau$ of 001 | 1 ms | assumed |
| partial lifetime $\tau_{21}$ | 2 ms | assumed |
| pump rate $W$ | 100 s⁻¹ | assumed |

**Lower lifetime.** The collision rate gives $\tau_1=$ 5.52 µs. With $g=1$ the condition is $\tau_1<\tau_{21}$, and it is met, with $r=$ 0.00276.

**Pump threshold.** The Boltzmann factor is $b=$ 0.00721, which gives $W_{\mathrm{th}}=$ 7.23 s⁻¹. The assumed pump rate lies above this threshold.

**Inversion.** The ideal gas law gives $N=$ 3.62 × 10¹⁶ cm⁻³, and the pump parameter is $W\tau=$ 0.100. The general four-level result then yields

$\Delta N/N=$ 0.0835, or $\Delta N=$ 3.03 × 10¹⁵ cm⁻³.

The ideal formula would give the larger fraction 0.0909. A three-level scheme with the same $W\tau$ and $g$ would have $\Delta N/N=$ −0.818, which is no inversion.

**Least partner pressure.** At fixed $W$ with $W\tau>gb$, the inversion condition rearranges to $gr<1-gb/(W\tau)$. Inserting $r=k_BT/(k_1p_M\tau_{21})$ gives

$$p_M>\frac{g\,k_BT}{k_1\tau_{21}\left[1-gb/(W\tau)\right]} .$$

For the model the right-hand side is 2.98 Pa. Below this partner pressure the level 100 empties too slowly for steady inversion at the assumed pump rate.